**Dirac-Coulomb mean radii compared with direct numerical integration**

The program tests $\langle r\rangle=[(\gamma+n_r)(3N^2-\kappa^2)-\kappa N]/(2ZN)$ in bohr, where $\gamma=\sqrt{\kappa^2-(Z\alpha)^2}$, $n_r=n-|\kappa|$ and $N=\sqrt{n_r^2+2n_r\gamma+\kappa^2}$. It integrates the radial Dirac equations from both ends and selects each state by the number of nodes of its large component, without using the energy formula. For seven orbitals at $Z=80$ and for $2s$ at $Z=1$, it asserts that the energies agree with the formula to within $10^{-6}$ of $1-E$ (with $E$ in units of $mc^2$) and the radii to a relative $10^{-6}$. It also asserts the moment relations used in the derivation, the series recursion, and the absence of a $\kappa=+1$ state at the $1s$ energy. The Schrödinger radii are computed separately by quadrature, and the coefficient of the leading relativistic correction is compared with small-field values of the formula. A further assertion finds that $Z\langle r\rangle$, evaluated from the formula, decreases with $Z\alpha$ on a grid from 0 to 0.98 for all states up to $n=7$. At $Z=80$ the output shows a $1s$ radius of 0.01640 bohr, compared with 0.01875 bohr in Schrödinger theory, and the strongest relative contraction among the listed orbitals for $2p_{1/2}$.

## Numerical check

```python
"""Mean radius of a Dirac electron bound to a point nucleus of charge Z.

Result under test (r in bohr):
  <r> = [(gamma+n_r)(3N^2-kappa^2) - kappa*N] / (2 Z N)
  zeta = Z*alpha, gamma = sqrt(kappa^2-zeta^2), n_r = n-|kappa|,
  N = sqrt(n_r^2 + 2 n_r gamma + kappa^2), energy E = (gamma+n_r)/N.
E is in units of m c^2 and includes the rest energy.
P, Q are the large and small radial components. Numerical integration uses
hbar = m = c = 1, so its lengths are multiplied by alpha to give bohr.
The independent solution writes P = R cos(theta), Q = R sin(theta), and
selects a state by the number of nodes of P, without the energy formula.
"""
import math
import numpy as np
import mpmath as mp
from scipy.constants import fine_structure as alpha, physical_constants
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.special import eval_genlaguerre

bohr_pm = physical_constants["Bohr radius"][0] * 1e12


def orbital_l(kappa):
    return kappa if kappa > 0 else -kappa - 1


def level(n, kappa, zeta):
    """Return gamma, N, E from the derived formulas."""
    gamma = math.sqrt(kappa**2 - zeta**2)
    n_r = n - abs(kappa)
    N = math.sqrt(n_r**2 + 2 * n_r * gamma + kappa**2)
    return gamma, N, (gamma + n_r) / N


def scaled_radius(n, kappa, zeta):
    """Z<r> in bohr from the derived formula."""
    gamma, N, _ = level(n, kappa, zeta)
    g = gamma + n - abs(kappa)
    return (g * (3 * N**2 - kappa**2) - kappa * N) / (2 * N)


def schrodinger_scaled(n, l):
    return (3 * n**2 - l * (l + 1)) / 2


def make_grid(n, zeta):
    x = np.linspace(math.log(1e-6), math.log(40 * n / zeta), 1601)
    return x, int(np.argmin(abs(x - math.log(n**2 / zeta))))


def integrate_halves(E, kappa, zeta, x, m, full=False):
    """Integrate theta and ln R in x = ln r from both ends to x[m]."""
    def rhs(t, y):
        r = math.exp(t)
        c, s = math.cos(2 * y[0]), math.sin(2 * y[0])
        return [kappa * s + r * (c - E) - zeta, -kappa * c + r * s]
    gamma = math.sqrt(kappa**2 - zeta**2)
    theta0 = math.atan((gamma + kappa) / zeta)
    theta1 = -math.atan(math.sqrt((1 - E) / (1 + E)))
    opts = dict(method="DOP853", rtol=1e-10, atol=1e-12)
    out = solve_ivp(rhs, (x[0], x[m]), [theta0, 0.0],
                    t_eval=x[:m + 1] if full else None, **opts)
    inn = solve_ivp(rhs, (x[-1], x[m]), [theta1, 0.0],
                    t_eval=x[m:][::-1] if full else None, **opts)
    assert out.success and inn.success
    return out.y, inn.y


def angle_mismatch(E, kappa, zeta, x, m):
    out, inn = integrate_halves(E, kappa, zeta, x, m)
    return out[0, -1] - inn[0, -1]


def numerical_state(n, kappa, zeta):
    """Eigenvalue and moments A, B, C of P^2+Q^2, P^2-Q^2, 2PQ."""
    x, m = make_grid(n, zeta)
    nodes = n - orbital_l(kappa) - 1
    E = brentq(lambda e: angle_mismatch(e, kappa, zeta, x, m)
               + nodes * math.pi,
               1 - zeta**2 / n**2, 1 - zeta**2 / (2 * (n + 0.2)**2),
               xtol=1e-14, rtol=1e-14)
    out, inn = integrate_halves(E, kappa, zeta, x, m, full=True)
    inn = inn[:, ::-1]
    log_r_amp = np.concatenate(
        [out[1], inn[1, 1:] + out[1, -1] - inn[1, 0]])
    theta = np.concatenate([out[0], inn[0, 1:]])
    r = np.exp(x)
    weight = np.exp(2 * (log_r_amp - log_r_amp.max())) * r
    weight /= weight.sum()
    A = {s: np.sum(weight * r**s) for s in (-1, 0, 1, 2)}
    B = {s: np.sum(weight * r**s * np.cos(2 * theta)) for s in A}
    C = {s: np.sum(weight * r**s * np.sin(2 * theta)) for s in A}
    return E, A, B, C


def assert_balance(left, terms):
    scale = max([abs(left)] + [abs(t) for t in terms])
    assert abs(left - sum(terms)) < 1e-6 * scale


def check_state(n, kappa, Z):
    """Compare the numerical orbital with all derived relations."""
    zeta = Z * alpha
    E, A, B, C = numerical_state(n, kappa, zeta)
    _, N, E_formula = level(n, kappa, zeta)
    assert abs(E - E_formula) < 1e-6 * (1 - E)
    for s in (0, 1, 2):
        assert_balance(-s * A[s-1], [-2*kappa*B[s-1], 2*C[s]])
        assert_balance(-s * B[s-1],
                       [-2*kappa*A[s-1], 2*E*C[s], 2*zeta*C[s-1]])
        assert_balance(-s * C[s-1],
                       [2*A[s], -2*E*B[s], -2*zeta*B[s-1]])
    assert abs(B[0] - E) < 1e-6
    assert abs(B[-1] * zeta / (1 - E**2) - 1) < 1e-5
    assert abs(C[0] * zeta / (kappa * (1 - E**2)) - 1) < 1e-5
    assert abs(C[1] - (kappa * E - 0.5)) < 1e-5
    assert_balance((1 + kappa*E)*B[1], [(kappa + E)*A[1], -zeta*C[1]])
    radius = A[1] * alpha
    assert abs(radius * Z / scaled_radius(n, kappa, zeta) - 1) < 1e-6
    return E, radius, A, B, C


def check_series(kappa, zeta, E):
    """Series from the coupled recursion: ODE residual and scalar law."""
    mp.mp.dps = 35
    z, e = mp.mpf(zeta), mp.mpf(E)
    gamma, lam = mp.sqrt(kappa**2 - z**2), mp.sqrt(1 - e**2)
    p, q = [mp.mpf(1)], [(gamma + kappa) / z]
    for k in range(1, 70):
        matrix = mp.matrix([[gamma + k + kappa, -z],
                            [z, gamma + k - kappa]])
        source = mp.matrix([lam * p[-1] + (1 + e) * q[-1],
                            lam * q[-1] + (1 - e) * p[-1]])
        v = mp.lu_solve(matrix, source)
        u_old = lam * p[-1] + (1 + e) * q[-1]
        u_new = lam * v[0] + (1 + e) * v[1]
        law = 2 * (lam*(gamma + k) - z*e) / (k * (k + 2*gamma))
        assert abs(u_new - law * u_old) < mp.mpf(10)**-25 * abs(u_old)
        p.append(v[0])
        q.append(v[1])

    def component(coefs, r):
        return r**gamma * mp.exp(-lam*r) * mp.polyval(coefs[::-1], r)
    r = mp.mpf("1.5")
    P, Q = component(p, r), component(q, r)
    dP = mp.diff(lambda t: component(p, t), r)
    dQ = mp.diff(lambda t: component(q, t), r)
    assert abs(dP + kappa*P/r - (1 + e + z/r)*Q) < 1e-12
    assert abs(dQ - kappa*Q/r - (1 - e - z/r)*P) < 1e-12


Z = 80
zeta = Z * alpha
for kappa in (-1, 2):
    check_series(kappa, zeta, 0.9)

states = [("1s1/2", 1, -1), ("2s1/2", 2, -1), ("2p1/2", 2, 1),
          ("2p3/2", 2, -2), ("3d3/2", 3, 2), ("3d5/2", 3, -3),
          ("6s1/2", 6, -1)]
results = {name: check_state(n, kappa, Z) for name, n, kappa in states}

# The 1s energy is not an eigenvalue for kappa = +1.
x, m = make_grid(2, zeta)
E_1s = results["1s1/2"][0]
turns = angle_mismatch(E_1s, 1, zeta, x, m) / math.pi
assert 0.01 < turns < 0.99

# Opposite signs of kappa at equal n: compare numerical radii.
split = results["2s1/2"][1] - results["2p1/2"][1]
assert abs(split * Z - 1) < 1e-5

# Schrodinger radii by quadrature, and the leading relativistic change.
for name, n, kappa in states:
    l = orbital_l(kappa)

    def density(t):
        poly = eval_genlaguerre(n - l - 1, 2*l + 1, t)
        return t**(2*l + 2) * math.exp(-t) * poly**2
    norm = quad(density, 0, 100, limit=300)[0]
    first = quad(lambda t: t * density(t), 0, 100, limit=300)[0]
    limit_radius = n * first / (2 * norm)
    assert abs(limit_radius / schrodinger_scaled(n, l) - 1) < 1e-7
    small = 1e-3
    slope = 2 * (limit_radius - scaled_radius(n, kappa, small)) / small**2
    # Quadrature error is amplified by 1/small^2; use the exact limit too.
    slope_exact = 2 * (schrodinger_scaled(n, l)
                       - scaled_radius(n, kappa, small)) / small**2
    coefficient = 3*n/abs(kappa) - 1.5 - kappa**2/(2*n**2)
    assert abs(slope_exact / coefficient - 1) < 1e-4
    assert math.isfinite(slope)

# A weak-field Dirac orbital approaches the Schrodinger radius.
light = check_state(2, -1, 1)
assert abs(light[1] / schrodinger_scaled(2, 0) - 1) < 1e-4

# Contraction increases with nuclear charge for every tested orbital.
for n in range(1, 8):
    for kappa in [k for k in range(-n, n) if k != 0]:
        values = [scaled_radius(n, kappa, t)
                  for t in np.linspace(0, 0.98, 50)]
        assert np.all(np.diff(values) < 0)

print(f"alpha = {alpha:.10f} (dimensionless)")
print(f"Bohr radius = {bohr_pm:.6f} pm")
print(f"Z = {Z}, zeta = Z alpha = {zeta:.6f} (dimensionless)")
for k in (1, 2, 3):
    print(f"gamma for |kappa|={k}: {math.sqrt(k*k-zeta**2):.6f}")
print("Z=80 orbitals: N and E/(m c^2), dimensionless")
for name, n, kappa in states:
    _, N, E = level(n, kappa, zeta)
    print(f"{name}: kappa={kappa}, n_r={n-abs(kappa)}, "
          f"N={N:.6f}, E={E:.6f}")
print("Z=80 mean radii in bohr: Dirac, Schrodinger, ratio")
for name, n, kappa in states:
    dirac = scaled_radius(n, kappa, zeta) / Z
    schrod = schrodinger_scaled(n, orbital_l(kappa)) / Z
    print(f"{name}: {dirac:.6f}, {schrod:.6f}, {dirac/schrod:.5f}")
print("Z=80 mean radii by numerical integration, bohr")
for name, _, _ in states:
    print(f"{name}: {results[name][1]:.6f}")
r_1s = scaled_radius(1, -1, zeta) / Z
print(f"1s Dirac radius at Z=80: {r_1s*bohr_pm:.4f} pm")
print(f"1s Schrodinger radius at Z=80: {1.5/Z*bohr_pm:.4f} pm")
print(f"numerical <r>(2s)-<r>(2p1/2), Z=80: {split:.6f} bohr")
_, _, A, B, C = results["2s1/2"]
print("2s numerical moments at Z=80, units hbar=m=c=1")
print(f"B_-1={B[-1]:.6f}, B_0={B[0]:.6f}, B_1={B[1]:.6f}")
print(f"C_0={C[0]:.6f}, C_1={C[1]:.6f}, A_1={A[1]:.6f}")
print("Dirac/Schrodinger radius ratio: 1s, 2p3/2")
for charge in (20, 40, 60, 80, 100):
    a = scaled_radius(1, -1, charge*alpha) / schrodinger_scaled(1, 0)
    b = scaled_radius(2, -2, charge*alpha) / schrodinger_scaled(2, 1)
    print(f"Z={charge}: {a:.5f}, {b:.5f}")
print(f"2s numerical Dirac radius at Z=1: {light[1]:.6f} bohr")
print(f"2s Schrodinger radius at Z=1: {schrodinger_scaled(2, 0):.6f} bohr")
print("tests ok")
```

Running it gives:

```
alpha = 0.0072973526 (dimensionless)
Bohr radius = 52.917721 pm
Z = 80, zeta = Z alpha = 0.583788 (dimensionless)
gamma for |kappa|=1: 0.811906
gamma for |kappa|=2: 1.912901
gamma for |kappa|=3: 2.942650
Z=80 orbitals: N and E/(m c^2), dimensionless
1s1/2: kappa=-1, n_r=0, N=1.000000, E=0.811906
2s1/2: kappa=-1, n_r=1, N=1.903631, E=0.951816
2p1/2: kappa=1, n_r=1, N=1.903631, E=0.951816
2p3/2: kappa=-2, n_r=0, N=2.000000, E=0.956451
3d3/2: kappa=2, n_r=1, N=2.970825, E=0.980502
3d5/2: kappa=-3, n_r=0, N=3.000000, E=0.980883
6s1/2: kappa=-1, n_r=5, N=5.841152, E=0.994993
Z=80 mean radii in bohr: Dirac, Schrodinger, ratio
1s1/2: 0.016399, 0.018750, 0.87460
2s1/2: 0.064974, 0.075000, 0.86632
2p1/2: 0.052474, 0.062500, 0.83958
2p3/2: 0.060323, 0.062500, 0.96516
3d3/2: 0.125245, 0.131250, 0.95425
3d5/2: 0.129099, 0.131250, 0.98361
6s1/2: 0.636561, 0.675000, 0.94305
Z=80 mean radii by numerical integration, bohr
1s1/2: 0.016399
2s1/2: 0.064974
2p1/2: 0.052474
2p3/2: 0.060323
3d3/2: 0.125245
3d5/2: 0.129099
6s1/2: 0.636561
1s Dirac radius at Z=80: 0.8678 pm
1s Schrodinger radius at Z=80: 0.9922 pm
numerical <r>(2s)-<r>(2p1/2), Z=80: 0.012500 bohr
2s numerical moments at Z=80, units hbar=m=c=1
B_-1=0.161098, B_0=0.951816, B_1=8.686056
C_0=-0.161098, C_1=-1.451816, A_1=8.903732
Dirac/Schrodinger radius ratio: 1s, 2p3/2
Z=20: 0.99286, 0.99787
Z=40: 0.97097, 0.99143
Z=60: 0.93270, 0.98059
Z=80: 0.87460, 0.96516
Z=100: 0.78915, 0.94485
2s numerical Dirac radius at Z=1: 5.999884 bohr
2s Schrodinger radius at Z=1: 6.000000 bohr
tests ok
```
